# When burying a transistor channel lowers oxide-trap noise, and when not

An n-channel MOS transistor can carry its current along the Si/SiO$_2$ interface, or in an n-doped layer some tens of nanometres below it. Electrons that come and go between silicon and oxide traps make the current fluctuate in both. It seems natural that the deeper channel should be quieter: trap times grow exponentially with distance, so many traps should become too slow to be seen. But the same exponential brings in other traps, formerly too fast. Burial lowers this noise under definite conditions, which depend on frequency, on the trap profile and on which noise is meant.

## One trap, and what burial does to its time

Take independent traps, neutral when empty, that exchange electrons with the silicon surface. Let $z$ be the trap's depth in an oxide of thickness $t$, and $x$ the depth in the silicon. At the interface, capture takes a mean time $\tau_c=1/(\sigma v n_s)$, with cross-section $\sigma$, electron speed $v$ and surface electron density $n_s$. Under an oxide barrier $\Phi$ the wave function falls as $e^{-\kappa z}$, $\kappa=\sqrt{2m_{ox}\Phi}/\hbar$. Its square falls as $e^{-z/\lambda}$, so

$$\lambda=\frac{1}{2\kappa}=\frac{\hbar}{2\sqrt{2m_{ox}\Phi}},\qquad c=\frac{e^{-z/\lambda}}{\tau_c},$$

where $c$ is the capture rate. With emission rate $r_e$, the probability $p$ of a filled trap obeys $\dot p=c(1-p)-r_ep$. Its steady value is $u=c/(c+r_e)$, and deviations decay with the time

$$\tau=\frac1{c+r_e}=\frac uc=u\,\tau_c\,e^{z/\lambda}.$$

A quantity that is 0 or 1 has variance $u(1-u)$, so its autocovariance is $u(1-u)e^{-|s|/\tau}$. The one-sided spectrum, with $\omega=2\pi f$, is

$$S_1=4\int_0^\infty u(1-u)e^{-s/\tau}\cos\omega s\,ds=\frac{4u(1-u)\tau}{1+\omega^2\tau^2}.$$

In a buried channel the surface is depleted and a potential hill $H$ separates it from the electrons. In equilibrium, with Boltzmann statistics, $n_s=n_{peak}e^{-H/kT}$. At given occupancy, every trap time is therefore multiplied by the same factor

$$R=n_s^{surface}/n_s^{buried}.$$

This compares traps of equal occupancy, not one trap with itself. By detailed balance $r_e=c\,e^{(E-E_F)/kT}$, and $c\propto n_s\propto e^{E_F/kT}$, so a trap at fixed energy relative to the silicon bands keeps its emission rate; only its capture slows by $R$. A trap that was half filled becomes almost empty, and its time only doubles. One that was almost always filled can become half filled, with a time about $R/2$ times longer.

The exponential in the silicon is thus thermal, whereas the one in the oxide is due to tunnelling. In the example below, $H/kT=6.1$, while the tunnelling exponent from the channel bottom to the surface is 47. Tunnelling just below the hilltop is not negligible, however: a semiclassical estimate with the lightest silicon mass gives it 0.95 of the flux that passes over the top. If $n_s$ rose in proportion, trap times would be roughly halved.

## Why the band refills

The gate shift caused by a trapped electron does not depend on channel depth. Average its charge over the gate area $A$ and keep the state of the silicon fixed. By Gauss's law the field between trap and gate must change by $e/(\varepsilon_{ox}A)$, over a distance $t-z$. The gate voltage must therefore rise by

$$\delta V=\frac{e(t-z)}{\varepsilon_{ox}A}.$$

For $z\ll t$ this is $e/(C_{ox}A)$, where $C_{ox}=\varepsilon_{ox}/t$.

Now let the trap density $N_t$, per volume and energy, be uniform. There are $AN_t\,dz\,dE$ traps in each element, so the gate-referred number noise is

$$S_V=\frac{e^2N_t}{C_{ox}^2A}\int dE\int_0^\infty dz\,\frac{4u(1-u)\tau}{1+\omega^2\tau^2}.$$

The depth limit may be taken to infinity because very slow traps contribute little at the frequency considered. At fixed energy $dz=\lambda\,d\tau/\tau$, and the depth integral becomes

$$\lambda\int_{u\tau_c}^{\infty}\frac{d\tau}{1+\omega^2\tau^2}=\frac{\lambda}{\omega}\left[\frac\pi2-\arctan(\omega u\tau_c)\right].$$

Detailed balance gives $u=1/(1+e^{(E-E_F)/kT})$, hence $u(1-u)\,dE=-kT\,du$, and the energy integral runs over $u$ from 0 to 1. With $a=\omega\tau_c$, integration by parts gives

$$\int_0^1\arctan(au)\,du=\arctan a-\int_0^1\frac{au\,du}{1+a^2u^2}=\arctan a-\frac{\ln(1+a^2)}{2a}.$$

Since $(4/\omega)(\pi/2)=1/f$,

$$S_V=\frac{e^2kT N_t\lambda}{AC_{ox}^2f}\,h(a),\qquad h=1-\frac2\pi\left[\arctan a-\frac{\ln(1+a^2)}{2a}\right].$$

For $a\ll1$, $h\simeq1-a/\pi$. The factor $R$ has dropped out. At each occupancy, the traps with times in a given band lie nearer the interface by the same distance $\lambda\ln R$, and with uniform $N_t$ there are as many of them as in the surface device. For $a\gg1$, $\arctan a\simeq\pi/2-1/a$ and

$$h\simeq\frac{2}{\pi}\,\frac{1+\ln a}{a}.$$

There are then no faster oxide traps left to refill the band, and the spectrum falls nearly as $1/f^2$. The change occurs around the corner frequency $1/(2\pi\tau_c)$.

This counts only traps spread through the oxide. Interface states, of density $D_{it}$ per area and energy at $z=0$, have $\tau=u\tau_c$ if their cross-section is the same. Since $\int_0^1 4u\tau_c\,du/(1+a^2u^2)=2\tau_c\ln(1+a^2)/a^2$, they add $(D_{it}/N_t\lambda)\ln(1+a^2)/(\pi a)$ to $h$. This term is negligible far below the corner and peaks at about $0.26\,D_{it}/N_t\lambda$ near $a=2$. Burial can therefore move it into the band of interest.

## A nonuniform oxide can reverse the result

A half-filled trap has $\omega\tau=1$ at the depth $z_f=\lambda\ln(2/a)$. Burial moves this sampled depth towards the interface by $\lambda\ln R$. Suppose that the trap density falls into the oxide as $e^{-z/\ell}$, with $\ell$ well above $\lambda$. This adds a factor $[\tau/(u\tau_c)]^{-\lambda/\ell}$ to the depth integral. Well below the corner, where the lower limit of the $\tau$ integral can be set to zero, the noise varies as $\tau_c^{\lambda/\ell}$. The buried device is then louder by $R^{\lambda/\ell}$.

Energy matters too. The surface Fermi level lies lower relative to the conduction band by $kT\ln R$, so different traps are active. The plateau scales with their density, and a lower density there would make the buried device quieter.

## The part that distance does weaken

A trapped electron also scatters the carriers. Consider the lateral Fourier component $q$ of its potential, taken as a magnitude. In silicon it is $\phi_0e^{-qx}$. Let $y$ run from the interface into the oxide. Continuity of potential and displacement gives $\phi_0P(y)$ before the trap, with $P=\cosh qy+(\varepsilon_s/\varepsilon_{ox})\sinh qy$. Beyond it the potential is $BQ(y)$, with $Q=\sinh q(t-y)$, which vanishes at the gate. At $y=z$,

$$\phi_0P=BQ,\qquad \phi_0P'-BQ'=e/\varepsilon_{ox}.$$

Multiply the second equation by $Q$ and use the first: $\phi_0(P'Q-PQ')=eQ/\varepsilon_{ox}$. The bracket is independent of $y$, because $P$ and $Q$ obey the same equation; at $y=t$ it equals $qP(t)$. At channel depth $d$, therefore,

$$\phi(q)=\frac{e\,\sinh[q(t-z)]\,e^{-qd}}{q\,[\varepsilon_s\sinh qt+\varepsilon_{ox}\cosh qt]}.$$

For $q\to0$ this becomes $e(t-z)/\varepsilon_{ox}$, which is $A$ times the gate shift found above, without any $d$. The components with finite $q$, which deflect electrons, decay with $d$.

The electrons, treated as a sheet of density $n_2$ at depth $d$, screen this potential. Their induced charge is $-\Pi\phi_{tot}$ with $\Pi=e^2n_2/kT$, so $\phi_{tot}=\phi-G\Pi\phi_{tot}=\phi/(1+\Pi G)$. Here $G$ is the potential of a unit sheet charge at its own position. It consists of a direct term and a reflection from the oxide:

$$G=\frac{1+\rho e^{-2qd}}{2\varepsilon_sq},\qquad \rho=\frac{\varepsilon_s\sinh qt-\varepsilon_{ox}\cosh qt}{\varepsilon_s\sinh qt+\varepsilon_{ox}\cosh qt}.$$

The coefficient $\rho$ follows from matching $e^{qx}+\rho e^{-qx}$ in silicon to a multiple of $\sinh q(t-y)$ in oxide.

In the golden rule, $k'dk'=m\,dE'/\hbar^2$ removes the energy delta function. The momentum-loss rate per areal trap density is

$$w(k)=\frac{m}{\pi\hbar^3}\int_0^\pi|e\phi_{tot}(q)|^2(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2.$$

Add this weak scattering to a constant background time $\tau_0$. One trap, of areal density $1/A$, changes the relaxation time by $-\tau_0^2w/A$. As $\mu=e\tau_0/m$, the inverse mobility changes by $\alpha/A$ with $\alpha=(m/e)\langle w\rangle$. The average has weight $\eta e^{-\eta}$, $\eta=E/kT$.

For $I\propto\mu n_2$, one trapped electron gives

$$\delta\ln I=-\frac{g_m}{I}\frac{e(t-z)}{\varepsilon_{ox}A}-\frac{\mu\alpha}{A}.$$

Both terms follow the same trap, so their amplitudes add. Dividing by $-g_m/I$ multiplies the gate shift by

$$M=1+\frac{\mu\alpha\,\varepsilon_{ox}}{(g_m/I)\,e(t-z)},$$

and the noise power by $M^2$. In a deep channel $M\to1$. For traps that are positive when empty, capture reduces scattering and the second term changes sign; burial then removes a partial cancellation.

## How large: two transistors

Two silicon devices are compared at 300 K in the ohmic regime, at equal electron sheet density $3\times10^{11}$ cm$^{-2}$ and equal background mobility 600 cm$^2$/Vs. Both have 7 nm of oxide, 10 µm$^2$ of gate and $N_t=10^{17}$ cm$^{-3}$eV$^{-1}$. The buried device has an n layer of $10^{17}$ cm$^{-3}$, 130 nm deep, on the same p-type body. Poisson's equation with classical carriers puts the mean electron depth at 2.1 nm and 58 nm, and gives a hill of 0.158 eV. A finer mesh at the junction gives 0.157 eV, which lowers $e^{H/kT}$ and raises the buried corner by about 3%; the values below carry this uncertainty.

The peak buried density is $6.3\times10^{16}$ cm$^{-3}$. Dividing by $e^{H/kT}=451$ leaves $1.4\times10^{14}$ cm$^{-3}$ at the surface, against $1.6\times10^{18}$ cm$^{-3}$ in the surface device. Hence $R=1.1\times10^4$. With $\sigma=10^{-16}$ cm$^2$ and $v=10^7$ cm/s, the corner moves from $2.5\times10^8$ Hz to 22 kHz.

Between 1 Hz and 1 kHz, the number of traps weighted by $u(1-u)$ is $AN_tkT\lambda\ln1000\simeq15.3$ in either device. At equal occupancy the two bands share no depth, since the shift $\ln R=9.3$ exceeds the logarithmic bandwidth 6.9. The energies of the active traps, measured from the silicon band edge at the interface, differ as well, by $9.3\,kT$. Different traps now make the noise, yet with uniform trap density it is nearly unchanged well below the corner and falls only around and above it:

| Frequency | Buried $h$ |
|---|---:|
| 1 kHz | 0.99 |
| 10 kHz | 0.86 |
| 100 kHz | 0.36 |
| 1 MHz | 0.07 |

The surface device has $h$ within 0.2% of 1 throughout this range. Explicit sums over depth and energy agreed with the formula within 1% for both devices at 100 Hz, 10 kHz and 1 MHz.

At 1 kHz the plateau formula, with $kTN_t\lambda=2.21\times10^{11}$ m$^{-2}$, gives

$$S_V=\frac{(1.602\times10^{-19})^2(2.21\times10^{11})}{(4.93\times10^{-3})^2(10^{-11})(10^3)}=2.3\times10^{-14}\ \mathrm{V^2/Hz}.$$

Restoring the weight $(1-z/t)^2$ gives 1.6 for the surface device and 2.1 for the buried one, in units of $10^{-14}$ V$^2$/Hz. The buried device has 1.27 times the number noise, because it samples traps 0.32 nm deep instead of 1.12 nm, farther from the gate.

Scattering works the other way. In the Born approximation $M$ is 1.36 at the surface and 1.0004 in the buried channel, so the total ratio is $1.27\times(1.0004/1.355)^2=0.69$. At thermal speed, however, the Born approximation overstates bare two-dimensional Coulomb scattering. The exact rate is $\tanh(\pi\eta_C)/(\pi\eta_C)$ times the Born rate, a known result quoted here without derivation, with $\eta_C=e^2/[2\pi(\varepsilon_s+\varepsilon_{ox})\hbar v_T]$ and $v_T=\sqrt{2kT/m}$. Here $\eta_C=1.5$, and the factor is 0.21. But this factor holds for an unscreened point charge in the plane of the electrons. Here the charge lies about 3 nm away and its screened potential stays finite, so the factor greatly overstates the correction. It serves only as an extreme case, with $M=1.075$ at the surface and a total ratio of 1.10. Partial-wave phase shifts for the screened potential give 0.75 of the Born rate, $M=1.27$ and a total ratio of 0.79. The Born estimate is thus nearer, so for traps that are neutral when empty this classical model makes the buried device modestly quieter at the gate at 1 kHz. The margin is small enough that quantum confinement, considered below, could largely remove it. For traps that are positive when empty, $M<1$ at the surface and the buried device is the louder one.

At 100 kHz the gain is clearer for traps that are neutral when empty. The surface device samples about 0.73 nm, with weight near 0.80; the buried weight cannot exceed 1. The number-noise ratio is then at most about $0.355/0.80\simeq0.44$, and surface scattering lowers the total ratio further. This bound uses classical trap times and oxide traps only. If tunnelling under the hill halves the buried trap times, the ratio rises to about 0.6. Interface states can reverse it: here $N_t\lambda$ is only $8.6\times10^{8}$ cm$^{-2}$eV$^{-1}$, so with the same cross-section $D_{it}\approx2\times10^{9}$ cm$^{-2}$eV$^{-1}$ brings the number-noise ratio at 100 kHz to 1, and $10^{10}$ brings it to 3.6 (1.5 at 1 kHz).

Drain noise gives another answer. Since $S_I/I^2=(g_m/I)^2S_V$, and $g_m/I$ is 7.6 V$^{-1}$ at the surface but 3.3 V$^{-1}$ in the buried channel, the relative drain noise of the buried device at 1 kHz is 0.13 of that of the surface device in the Born approximation, and 0.20 in the extreme case above. This gain comes mainly from weaker gate control, which weakens the signal as well.

## How far to trust the example

The parameters are round values chosen for illustration, and only the ohmic regime is treated. At 1 µm$^2$ only about 1.5 weighted traps would remain in the three-decade band, and single devices would differ strongly from the average. Capture is treated here as tunnelling alone; in real oxides it often needs thermal activation as well, which loosens the link between trap time and depth. Uniform trap density is also open to doubt: a decay over 1 nm would make the buried device 2.2 times louder at 100 Hz, before the depth weight and scattering are counted.

Capture cross-sections are also uncertain. Ten times larger, they raise the buried $h$ at 100 kHz from 0.36 to 0.86; ten times smaller, they lower it to 0.07. Quantum confinement, with a level estimated at 51 meV in the surface device, pushes electrons away from the interface. A shift of one nanometre lowers the surface Born $M$ from 1.36 to 1.23. Schrödinger levels in the classical potential put the mean depth near 4 nm, a shift of almost 2 nm; there the Born $M$ is 1.17 and the total ratio at 1 kHz is 0.9 or above. Defects in the n layer and mobility noise from phonons are left out, and either could mask the gain.

## What to do about it

- **Compare gate-referred spectra** at equal sheet density when the transistor amplifies a gate signal. A drop in drain noise alone may reflect lower $g_m/I$.
- **Place the corner below the frequencies that matter.** At fixed peak density and cross-section, halving the factor $h$ at 1 kHz needs a hill of about 0.26 eV instead of 0.16 eV, if tunnelling under the hill is ignored. This rule holds only when $D_{it}$ is small against $N_t\lambda$. With $D_{it}=10^{10}$ cm$^{-2}$eV$^{-1}$ the same 0.26 eV hill makes the buried number noise at 1 kHz about five times that of the surface device, and halving it needs a corner about a hundred times below the frequency of use. A more positive gate draws electrons towards the surface and reduces the hill.
- **Design for the temperature of use.** With the hill fixed, $e^{H/kT}$ falls from 451 at 300 K to 163 at 360 K, which raises the corner about 2.8 times if nothing else changes. This does not describe a device held at equal sheet density, where the hill itself changes with temperature: in the example it grows to about 0.18 eV at 360 K, and the surface electron density rises by only about 13%.
- **Reduce traps close to the interface.** These are the ones that a buried channel brings into the low-frequency band.

The full set of values is in the numerical output below.

## Table of computed values

```
Inputs: T 300 K, oxide 7 nm, area 10 um2
Body doping 5.0e+16, n-layer doping 1.0e+17 cm^-3
n-layer depth 130 nm, ni 1.0e+10 cm^-3
Electron sheet density, both 3.0e+11 cm^-2
Trap density 1.0e+17 cm^-3 eV^-1, mobility 600 cm2/Vs
Capture cross-section 1.0e-16 cm2, speed 1.0e+07 cm/s
Oxide barrier 3.1 eV, oxide mass 0.42 m0
Channel mass 0.26 m0, kT 25.85 meV
Oxide density decay length lam 0.0855 nm
Oxide capacitance 0.493 uF/cm2
Surface: mean electron depth 2.11 nm
Surface: interface electron density 1.581e+18 cm^-3
Surface: interface capture time tau_c 6.323e-10 s
Surface: corner 1/(2 pi tau_c) 2.517e+08 Hz
Surface: gm/I 7.629 1/V
Surface: oxide field 0.483 MV/cm
Buried: mean electron depth 57.83 nm
Buried: interface electron density 1.394e+14 cm^-3
Buried: interface capture time tau_c 7.174e-06 s
Buried: corner 1/(2 pi tau_c) 2.218e+04 Hz
Buried: gm/I 3.284 1/V
Buried: oxide field -0.199 MV/cm
Buried: potential peak at 57.8 nm, hill 0.1580 eV
Buried: peak electron density 6.291e+16 cm^-3
Trap-time ratio buried/surface 1.135e+04
Shift of sampled depth 0.799 nm
Depth sampled at 1 kHz: surface 1.123, buried 0.324 nm
Active traps 1 Hz-1 kHz: surface 15.27, buried 15.28
Active traps common to both bands 0.00
Number-noise factor h at 1e+02 Hz: surface 1.0000, buried 0.9986
Number-noise factor h at 1e+03 Hz: surface 1.0000, buried 0.9857
Number-noise factor h at 1e+04 Hz: surface 1.0000, buried 0.8610
Number-noise factor h at 1e+05 Hz: surface 0.9999, buried 0.3550
Number-noise factor h at 1e+06 Hz: surface 0.9987, buried 0.0679
Uniform-weight 1/f number noise at 1 kHz 2.332e-14 V2/Hz
Depth-weighted at 1 kHz: surface 1.631e-14, buried 2.072e-14 V2/Hz
Depth-weighted number-noise ratio buried/surface 1.270
Ratio if traps decay over 1 nm, at 100 Hz 2.216
Scattering factor M, Born: surface 1.355, buried 1.000412
M, Born: surface 1 nm deeper 1.225, buried at half depth 1.004384
Coulomb eta 1.500, full/Born ratio 0.212
M reduced by that ratio: surface 1.075, buried 1.000087
Total gate noise buried/surface, 1 kHz: Born 0.6924, reduced 1.0987
(gm/I)^2 ratio 0.1852; drain-noise ratio, reduced M 0.2035
Hill that halves number noise at 1 kHz 0.2613 eV
Hill/kT 6.11; tunnelling exponent from channel bottom 46.94
Under-hill/over-hill electron flux 0.950
Hole/electron density at buried interface 5.15e-09
Surface-device peak density/Nc 0.0562
Surface-device triangular-well level 51.1 meV
Buried h at 1e5 Hz: cross-section x10 0.8610, /10 0.0679
exp(hill/kT): 300 K 451.3, 360 K 163.0
```
